# Self-scattering leaves the law of real carrier collision times unchanged: a numerical check

```python
"""
Result under test: a carrier with real collision rate lam(t) along its path has
first-collision density lam(t)*exp(-L(t)), L(t) = integral of lam from 0 to t.
Poisson trials of constant rate gamma >= lam, accepted with probability
lam/gamma and otherwise ignored, give the same law for every such gamma.
Example: electron in the central valley of InP (rough parameters), polar-optical
phonons. Units: time ps, rate 1/ps, energy eV. The momentum variable u is scaled
so that u**2 is the parabolic kinetic energy in eV; uz lies along the force and
up2 is the transverse part of u**2. kind = +1 absorption, -1 emission.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.stats import ks_2samp

q, hbar, kB, eps0 = sc.e, sc.hbar, sc.k, sc.epsilon_0
mass_ratio, hw, eps_s, eps_inf = 0.08, 0.043, 12.5, 9.6
temp, field_kvcm, e_perp = 300.0, 10.0, 0.02
gap_ev, valley_ev, alpha_np = 1.34, 0.6, 0.7
density_cm3, deform_ev, elastic = 1e15, 7.0, 1.27e11
gamma = 25.0
m = mass_ratio * sc.m_e
field = field_kvcm * 1e5
omega = hw * q / hbar
polar = 1 / eps_inf - 1 / eps_s
A = (q**2 * omega * math.sqrt(m) * polar
     / (2 * math.pi * eps0 * hbar * math.sqrt(2 * hw * q))) * 1e-12
accel = q * field / math.sqrt(2 * m * q) * 1e-12   # du/dt, sqrt(eV)/ps


def phonons(kelvin):
    return 1 / math.expm1(hw * q / (kB * kelvin))


n_ph = phonons(temp)


def rates(energy, occ=n_ph):
    """Absorption and emission rates in 1/ps, parabolic band."""
    x = np.maximum(energy / hw, 1e-12)
    root = np.sqrt(x)
    absorb = A * occ * np.arcsinh(root) / root
    emit = A * (occ + 1) * np.arcsinh(np.sqrt(np.maximum(x - 1, 0))) / root
    return absorb, emit


def kane_rate(gam, alpha):
    """Total rate for E(1+alpha*E) = gam, without band-overlap factors."""
    e = (np.sqrt(1 + 4 * alpha * gam) - 1) / (2 * alpha)
    total = np.zeros_like(gam)
    for sign, weight in ((1, n_ph), (-1, n_ph + 1)):
        ef = np.maximum(e + sign * hw, 0)
        gf = ef * (1 + alpha * ef)
        ratio = np.sqrt(np.minimum(gam, gf) / np.maximum(gam, gf))
        total += (A * np.sqrt(hw / gam) * weight * (1 + 2 * alpha * ef)
                  * np.arctanh(ratio))
    return total


def golden_rule(gam, alpha, sign):
    """Rate in 1/ps from the angular integral of the squared coupling C/q^2."""
    e = gam if alpha == 0 else (math.sqrt(1 + 4 * alpha * gam) - 1) / (2 * alpha)
    ef = e + sign * hw
    if ef <= 0:
        return 0.0
    k = math.sqrt(2 * m * gam * q) / hbar
    kf = math.sqrt(2 * m * ef * (1 + alpha * ef) * q) / hbar
    coupling = q**2 * hbar * omega * polar / (2 * eps0)
    weight = n_ph if sign == 1 else n_ph + 1
    ratio = kf / k
    angle = quad(lambda c: 1 / (1 + ratio**2 - 2 * ratio * c), -1, 1,
                 epsabs=0, epsrel=1e-11, limit=200)[0] / k**2
    return (coupling * weight * m * kf * (1 + 2 * alpha * ef)
            / (2 * math.pi * hbar**3) * angle * 1e-12)


# Rate formulas against the golden-rule integral
for e_test in (0.02, 0.06, 0.1, 0.3):
    ab, em = rates(e_test)
    assert abs(ab / golden_rule(e_test, 0, 1) - 1) < 1e-7
    assert abs(em - golden_rule(e_test, 0, -1)) < 1e-7 * (ab + em)
    ref = golden_rule(e_test, alpha_np, 1) + golden_rule(e_test, alpha_np, -1)
    assert abs(kane_rate(np.array([e_test]), alpha_np)[0] / ref - 1) < 1e-7

# Upper bound on the real rate at all energies
bound = A * (2 * n_ph + 1)
scan = np.geomspace(1e-5, 100, 200001)
scan_rate = sum(rates(scan))
rate_max, e_at_max = scan_rate.max(), scan[scan_rate.argmax()]
assert rate_max <= bound <= gamma

# Direct law on a fine time grid
time = np.linspace(0, 3, 30001)
energy = e_perp + (accel * time)**2
lam_ab, lam_em = rates(energy)
lam = lam_ab + lam_em
t_open = math.sqrt(hw - e_perp) / accel


def integrated(rate):
    return cumulative_trapezoid(rate, time, initial=0)


L = integrated(lam)
survive = np.exp(-L)
mean_t = trapezoid(survive, time)
sd_t = math.sqrt(2 * trapezoid(time * survive, time) - mean_t**2)
L_quad = quad(lambda s: float(sum(rates(e_perp + (accel * s)**2))), 0, 0.5,
              points=[t_open], limit=200)[0]
assert abs(np.interp(0.5, time, L) - L_quad) < 1e-4

# Repeated convolution of trial gaps: density for each number n of rejections
tc = np.linspace(0, 0.6, 1201)
step = tc[1]
lag = tc[:, None] - tc[None, :]
kernel = np.where(lag >= 0, gamma * np.exp(-gamma * np.abs(lag)), 0) * step
kernel[:, 0] *= 0.5
kernel[np.diag_indices(len(tc))] *= 0.5
kernel[0] = 0
lam_c, L_c = np.interp(tc, time, lam), np.interp(tc, time, L)
peak = (lam_c * np.exp(-L_c)).max()
trial = gamma * np.exp(-gamma * tc)
summed, worst_n = np.zeros_like(tc), 0.0
for n in range(60):
    part = trial * lam_c / gamma
    law = (lam_c * np.exp(-gamma * tc) * (gamma * tc - L_c)**n
           / float(math.factorial(n)))
    worst_n = max(worst_n, np.abs(part - law).max() / peak)
    summed += part
    trial = kernel @ (trial * (1 - lam_c / gamma))
worst_sum = np.abs(summed - lam_c * np.exp(-L_c)).max() / peak
assert worst_n < 1e-3 and worst_sum < 1e-3   # trapezoid error, sqrt onset


def thinning(uz, up2, big, rng, restart=False):
    """Flight with self-scattering; restart=True wrongly resets the path."""
    size = len(uz)
    t, kind, trials = np.zeros(size), np.zeros(size, int), np.zeros(size)
    live = np.arange(size)
    while live.size:
        wait = rng.exponential(1 / big, live.size)
        t[live] += wait
        trials[live] += 1
        age = wait if restart else t[live]
        ab, em = rates(up2[live] + (uz[live] + accel * age)**2)
        pick = big * rng.random(live.size)
        kind[live] = np.where(pick < ab, 1, np.where(pick < ab + em, -1, 0))
        live = live[kind[live] == 0]
    return t, kind, trials


def direct(uz, up2, rng, dt=0.001):
    """Flight without self-scattering: add up the rate to a random target."""
    size = len(uz)
    need, t = rng.exponential(1.0, size), np.zeros(size)
    live, clock = np.arange(size), 0.0
    while live.size:
        tot = sum(rates(up2[live] + (uz[live] + accel * (clock + dt / 2))**2))
        done = tot * dt >= need[live]
        hit = live[done]
        t[hit] = clock + need[hit] / tot[done]
        need[live] -= tot * dt
        live = live[~done]
        clock += dt
    ab, em = rates(up2 + (uz + accel * t)**2)
    kind = np.where(rng.random(size) * (ab + em) < ab, 1, -1)
    return t, kind


def scatter(uz, up2, kind, rng):
    """New state after a polar-optical collision, angular weight 1/q^2."""
    e = uz**2 + up2
    u, v = np.sqrt(e), np.sqrt(np.maximum(e + kind * hw, 1e-15))
    r = rng.random(len(uz))
    q2 = (u + v)**(2 * (1 - r)) * np.abs(u - v)**(2 * r)
    c = np.clip((u**2 + v**2 - q2) / (2 * u * v), -1, 1)
    cz = np.clip(uz / u, -1, 1)
    turn = np.cos(2 * np.pi * rng.random(len(uz)))
    new = np.clip(c * cz + np.sqrt((1 - c**2) * (1 - cz**2)) * turn, -1, 1)
    return v * new, v**2 * (1 - new**2)


def ks_distance(sample, cumulative):
    cdf = 1 - np.exp(-np.interp(np.sort(sample), time, cumulative))
    size = len(sample)
    return np.abs(cdf - (np.arange(size) + 0.5) / size).max() + 0.5 / size


rng = np.random.default_rng(20731)
N = 200000
zero, perp = np.zeros(N), np.full(N, e_perp)
ks_limit = 2.3 / math.sqrt(N)   # chance of a false alarm about 5e-5
emit_share = trapezoid(lam_em * survive, time)
early = time <= 0.2
emit_early = trapezoid((lam_em * survive)[early], time[early])
runs = {}
for big in (gamma, 2 * gamma):
    t, kind, trials = thinning(zero, perp, big, rng)
    dist = ks_distance(t, L)
    assert dist < ks_limit
    assert abs(trials.mean() - big * mean_t) < 5 * trials.std() / math.sqrt(N)
    for seen, want in ((np.mean(kind == -1), emit_share),
                       (np.mean((kind == -1) & (t < 0.2)), emit_early)):
        assert abs(seen - want) < 5 * math.sqrt(want * (1 - want) / N) + 1e-4
    runs[big] = (t, dist, trials.mean(), np.mean(kind == -1))

# Two wrong procedures
low = 10.0
t_low = thinning(zero, perp, low, rng)[0]
low_true = ks_distance(t_low, L)
low_clip = ks_distance(t_low, integrated(np.minimum(lam, low)))
assert low_clip < ks_limit and low_true > 5 * ks_limit
t_reset = thinning(zero, perp, gamma, rng, restart=True)[0]
reset_true = ks_distance(t_reset, L)
assert reset_true > 5 * ks_limit

# Second real collision: self-scattering against direct integration
M = 60000
second = []
for method in ("self", "direct"):
    uz, up2, clock = np.zeros(M), np.full(M, e_perp), np.zeros(M)
    for flight in range(2):
        if method == "self":
            t, kind, _ = thinning(uz, up2, gamma, rng)
        else:
            t, kind = direct(uz, up2, rng)
        clock += t
        uz = uz + accel * t
        e_hit = uz**2 + up2
        if flight == 0:
            uz, up2 = scatter(uz, up2, kind, rng)
    second.append((clock, e_hit))
ks_second = ks_2samp(second[0][0], second[1][0], method="asymp").statistic
ks2_limit = 2.3 / math.sqrt(M / 2)
assert ks_second < ks2_limit
e_gap = second[0][1].mean() - second[1][1].mean()
assert abs(e_gap) < 5 * math.sqrt((second[0][1].var() + second[1][1].var()) / M)

# Finite total exposure: rate 2*exp(-t), so some carriers never collide
t, alive = np.zeros(N), np.ones(N, bool)
going = np.arange(N)
while going.size:
    t[going] += rng.exponential(0.5, going.size)
    real = rng.random(going.size) < np.exp(-t[going])
    alive[going[real]] = False
    going = going[(~real) & (t[going] < 30)]
never, never_law = alive.mean(), math.exp(-2)
assert abs(never - never_law) < 5 * math.sqrt(never_law * (1 - never_law) / N)

# Sizes of neglected effects, for the example's own numbers
mean_e = trapezoid(energy * lam * survive, time)
t_kane = trapezoid(np.exp(-integrated(kane_rate(energy, alpha_np))), time)
t_hot = trapezoid(np.exp(-integrated(sum(rates(energy, phonons(400.0))))), time)
dos = (2 * m)**1.5 * np.sqrt(energy * q) / (4 * math.pi**2 * hbar**3)
acoustic = (2 * math.pi * (deform_ev * q)**2 * kB * temp * dos
            / (hbar * elastic) * 1e-12)
t_ac = trapezoid(np.exp(-integrated(lam + acoustic)), time)
valley_share = np.interp(math.sqrt(valley_ev - e_perp) / accel, time, survive)
density = density_cm3 * 1e6
filling = density / (2 * (m * kB * temp / (2 * math.pi * hbar**2))**1.5)
k = math.sqrt(2 * m * mean_e * q) / hbar
beta2 = density * q**2 / (eps_s * eps0 * kB * temp)
bohr = 4 * math.pi * eps_s * eps0 * hbar**2 / (m * q**2)
front = density * hbar * k / m * 4 * math.pi / (bohr**2 * beta2 * k**2) * 1e-12
top = math.log(4 * k**2 / beta2)
imp_total = front * quad(lambda y: math.exp(y) / (1 + math.exp(y))**2,
                         -30, top, limit=200)[0]
imp_mom = front * beta2 / (2 * k**2) * quad(
    lambda y: math.exp(2 * y) / (1 + math.exp(y))**2, -30, top, limit=200)[0]
tunnel = 2 / (q * field) * math.sqrt(2 * m / (gap_ev * q)) / hbar * q**2 * quad(
    lambda s: math.sqrt(max((gap_ev / 2)**2 - s**2, 0)),
    -gap_ev / 2, gap_ev / 2)[0]

print(f"InP, rough: mass {mass_ratio} m_e, LO phonon {hw} eV")
print(f"static, optical permittivity: {eps_s}, {eps_inf}")
print(f"T {temp:.0f} K, field {field_kvcm:.0f} kV/cm, start {e_perp} eV")
print(f"phonon occupation N: {n_ph:.4f}")
print(f"rate prefactor A: {A:.3f} 1/ps")
print(f"bound A(2N+1): {bound:.3f} 1/ps; chosen Gamma {gamma:.0f} 1/ps")
print(f"largest real rate: {rate_max:.3f} 1/ps at {e_at_max:.3f} eV")
print(f"emission opens at t = {t_open:.4f} ps")
print("t(ps) E(eV) lam(1/ps) lam/Gamma Lambda S_law S_simulated")
for tau in (0.05, 0.1, 0.2, 0.3, 0.4):
    i = int(round(tau / time[1]))
    print(f"{tau:.2f} {energy[i]:.4f} {lam[i]:.3f} {lam[i] / gamma:.4f} "
          f"{L[i]:.4f} {survive[i]:.4f} {np.mean(runs[gamma][0] > tau):.4f}")
i = int(round(0.2 / time[1]))
print(f"mean self-scatterings if real at 0.20 ps: {gamma * 0.2 - L[i]:.3f}")
print(f"flight time, law: mean {mean_t:.4f} ps, s.d. {sd_t:.4f} ps")
print(f"emission share of real collisions, law: {emit_share:.4f}")
print(f"simulated flights per run: {N}")
for big, (t, dist, cost, share) in runs.items():
    print(f"Gamma {big:.0f} 1/ps: mean t {t.mean():.4f} ps, "
          f"emission {share:.4f}")
    print(f"  trials {cost:.3f}, law {big * mean_t:.3f}; CDF gap {dist:.5f}")
print(f"allowed CDF gap: {ks_limit:.5f}")
print(f"convolution error/peak: each n {worst_n:.1e}, sum {worst_sum:.1e}")
print(f"Gamma {low:.0f} 1/ps, too low: mean t {t_low.mean():.4f} ps")
print(f"  CDF gap to true law {low_true:.4f}, to min law {low_clip:.5f}")
print(f"path restarted: mean t {t_reset.mean():.4f} ps, gap {reset_true:.4f}")
print(f"second collision, flights per method: {M}")
for name, (clock, e_hit) in zip(("self-scattering", "direct"), second):
    print(f"  {name}: mean time {clock.mean():.4f} ps "
          f"(s.e. {clock.std() / math.sqrt(M):.4f}), E {e_hit.mean():.4f} eV")
print(f"  CDF gap {ks_second:.5f}, allowed {ks2_limit:.5f}")
print(f"rate 2exp(-t): never collide {never:.4f}, law {never_law:.4f}")
print(f"mean energy at first real collision: {mean_e:.4f} eV")
print(f"mean t, nonparabolic {alpha_np} 1/eV: {t_kane:.4f} ps")
print(f"mean t, acoustic added ({deform_ev:.0f} eV, {elastic:.2e} Pa): "
      f"{t_ac:.4f} ps")
print(f"mean t, lattice at 400 K: {t_hot:.4f} ps")
print(f"flights reaching L valleys ({valley_ev} eV): {valley_share:.1e}")
print(f"carriers and impurities {density_cm3:.0e} cm^-3: n/Nc {filling:.1e}")
print(f"impurity rate at mean energy: total {imp_total:.2f} 1/ps")
print(f"  momentum relaxation {imp_mom:.4f} 1/ps")
print(f"tunnelling exponent, gap {gap_ev} eV: {tunnel:.0f}")
print(f"collision duration 1/omega: {1e12 / omega:.4f} ps")
print("every check passed")
```

Printed output:

```
InP, rough: mass 0.08 m_e, LO phonon 0.043 eV
static, optical permittivity: 12.5, 9.6
T 300 K, field 10 kV/cm, start 0.02 eV
phonon occupation N: 0.2338
rate prefactor A: 15.886 1/ps
bound A(2N+1): 23.315 1/ps; chosen Gamma 25 1/ps
largest real rate: 15.796 1/ps at 0.128 eV
emission opens at t = 0.1446 ps
t(ps) E(eV) lam(1/ps) lam/Gamma Lambda S_law S_simulated
0.05 0.0227 3.447 0.1379 0.1732 0.8409 0.8404
0.10 0.0310 3.371 0.1348 0.3439 0.7090 0.7078
0.20 0.0640 13.599 0.5440 1.0854 0.3378 0.3370
0.30 0.1189 15.780 0.6312 2.5972 0.0745 0.0743
0.40 0.1959 15.391 0.6156 4.1639 0.0155 0.0152
mean self-scatterings if real at 0.20 ps: 3.915
flight time, law: mean 0.1629 ps, s.d. 0.0975 ps
emission share of real collisions, law: 0.4596
simulated flights per run: 200000
Gamma 25 1/ps: mean t 0.1627 ps, emission 0.4586
  trials 4.074, law 4.074; CDF gap 0.00163
Gamma 50 1/ps: mean t 0.1627 ps, emission 0.4606
  trials 8.140, law 8.147; CDF gap 0.00188
allowed CDF gap: 0.00514
convolution error/peak: each n 7.3e-06, sum 3.8e-05
Gamma 10 1/ps, too low: mean t 0.1776 ps
  CDF gap to true law 0.0630, to min law 0.00173
path restarted: mean t 0.2729 ps, gap 0.2631
second collision, flights per method: 60000
  self-scattering: mean time 0.2600 ps (s.e. 0.0006), E 0.0927 eV
  direct: mean time 0.2606 ps (s.e. 0.0006), E 0.0928 eV
  CDF gap 0.00512, allowed 0.01328
rate 2exp(-t): never collide 0.1347, law 0.1353
mean energy at first real collision: 0.0596 eV
mean t, nonparabolic 0.7 1/eV: 0.1607 ps
mean t, acoustic added (7 eV, 1.27e+11 Pa): 0.1592 ps
mean t, lattice at 400 K: 0.1248 ps
flights reaching L valleys (0.6 eV): 1.7e-04
carriers and impurities 1e+15 cm^-3: n/Nc 1.8e-03
impurity rate at mean energy: total 13.42 1/ps
  momentum relaxation 0.0243 1/ps
tunnelling exponent, gap 1.34 eV: 1765
collision duration 1/omega: 0.0153 ps
every check passed
```
